# Valley polarization of holes injected from a tilted ferromagnet

A ferromagnet is separated by a thin insulator from a monolayer semiconductor whose valence band has its maxima at the two corners $K$ and $K'$ of the Brillouin zone. The ferromagnet's Fermi level lies below the valence band top, so electrons leave the layer and holes appear in it. The problem asks how unequally the two valleys are filled, and how this depends on the direction of the magnetization.

**Conventions.** The valley index is $\tau=+1$ at $K$ and $\tau=-1$ at $K'$. The upper valence band is fully spin-valley locked: its states are $\varphi_{\tau k}\otimes|s_\tau\rangle$, where $|s_+\rangle=|{\uparrow}\rangle$ and $|s_-\rangle=|{\downarrow}\rangle$ along the layer normal $z$. The wavevector $k$ is measured from the corner. The unit vector $\mathbf m$ is the direction of the majority electron spins in the ferromagnet, and $\theta$ is its angle from $z$. In a usual 3d ferromagnet the magnetization points along $-\mathbf m$, because an electron's spin moment is opposite to its spin.

**Assumptions.** The exchange field is collinear. The ferromagnet has no spin-orbit coupling and no orbital magnetic flux. The barrier conserves spin and is also free of flux. Tunnelling is weak, the layer holds few holes, and the lower spin-split valence band is out of reach until part (f).

## (a) At what rate does one valence state receive a hole?

**Solution.** A hole is injected when an electron in the layer state $|\tau k\rangle$, of energy $\varepsilon_k$, moves to an empty eigenstate $|n\rangle$ of the ferromagnet's Hamiltonian $H_F$. Let $T$ be the orbital tunnelling operator from layer to ferromagnet. Spin conservation means that it acts as the identity on spin. To lowest order in $T$, the golden rule gives

$$
\Gamma_{\tau k}=\frac{2\pi}{\hbar}\sum_n|\langle n|T|\tau k\rangle|^2\,\delta(\varepsilon_k-E_n)\,[1-f(\varepsilon_k)],
$$

where $f$ is the Fermi function of the ferromagnet. Writing the square as a product and using $\sum_n|n\rangle\delta(\varepsilon-E_n)\langle n|=\delta(\varepsilon-H_F)$,

$$
\Gamma_{\tau k}=\gamma_{\tau k}[1-f(\varepsilon_k)],\qquad
\gamma_{\tau k}=\frac1\hbar\langle\tau k|T^\dagger A(\varepsilon_k)T|\tau k\rangle,\qquad A(\varepsilon)=2\pi\delta(\varepsilon-H_F).
$$

If the layer state already holds a hole with probability $h$, injection needs an electron there, with probability $1-h$. The reverse process needs a hole there and an electron in the ferromagnet. The squared matrix element is the same both ways, so the net rate is

$$
\gamma_{\tau k}\left[(1-h)(1-f)-hf\right]=\gamma_{\tau k}(1-f-h).
$$

Blocking and backflow together therefore subtract $h$. For a nearly empty hole band and $1-f$ near one, this is a small correction and is dropped here.

## (b) How does the rate depend on spin direction, and are the two valleys equally well coupled?

**Solution.** With a real orbital Hamiltonian $h_0$ and a real exchange energy $\Delta(\mathbf r)$,

$$
H_F=h_0-\Delta(\mathbf r)\,\mathbf m\cdot\boldsymbol\sigma .
$$

The operators $\Pi_\pm=\tfrac12(1\pm\mathbf m\cdot\boldsymbol\sigma)$ project on majority and minority spin, since $(\mathbf m\cdot\boldsymbol\sigma)^2=1$. They commute with $H_F$, and $\mathbf m\cdot\boldsymbol\sigma\,\Pi_\pm=\pm\Pi_\pm$. Hence $H_F\Pi_\pm=(h_0\mp\Delta)\Pi_\pm$, and the spinor problem separates into two orbital ones:

$$
A=A_{\rm maj}\Pi_++A_{\rm min}\Pi_-,\qquad
A_{\rm maj}=2\pi\delta(\varepsilon-h_0+\Delta),\quad
A_{\rm min}=2\pi\delta(\varepsilon-h_0-\Delta).
$$

The layer state is a product of orbital and spin parts, so each term of $\gamma_{\tau k}$ factorizes. The spin factor follows from $\mathbf m\cdot\boldsymbol\sigma=m_x\sigma_x+m_y\sigma_y+m_z\sigma_z$. In a state of definite $\sigma_z$ the first two terms average to zero, which leaves

$$
\langle s_\tau|\mathbf m\cdot\boldsymbol\sigma|s_\tau\rangle=\tau m_z=\tau\cos\theta,\qquad
\langle s_\tau|\Pi_\pm|s_\tau\rangle=\tfrac12(1\pm\tau\cos\theta).
$$

For the orbital factor, define the tunnelling strength of spin channel $\alpha$ (maj or min) into valley $\tau$, including the occupation factor:

$$
G_{\alpha\tau}=\frac1\hbar\sum_k[1-f(\varepsilon_k)]\,\langle\varphi_{\tau k}|T^\dagger A_\alpha(\varepsilon_k)T|\varphi_{\tau k}\rangle .
$$

The isolated layer is non-magnetic. Time reversal therefore turns a $K$ state into a $K'$ state of equal energy, with reversed spin and orbital part $\varphi_{-,-k}=\varphi_{+,k}^*$. The operator $B=T^\dagger A_\alpha T$ is real in the position representation, because $T$, $h_0$ and $\Delta$ are real. Therefore

$$
\langle\varphi^*|B|\varphi^*\rangle=\left(\langle\varphi|B|\varphi\rangle\right)^*=\langle\varphi|B|\varphi\rangle .
$$

The first equality uses $B^*=B$; the second uses the fact that the expectation value of a Hermitian operator is real. Summing over $k$ gives $G_{\alpha+}=G_{\alpha-}\equiv G_\alpha$. This needs neither a smooth interface nor momentum conservation.

The equality can fail if the ferromagnet has orbital flux. Consider one ferromagnet orbital $\chi=(1,i)/\sqrt2$ on two sites, each coupled with amplitude $t$ to the layer site below it. Let the layer wave have phases $1$ and $e^{i\alpha}$ there at $K$, and the conjugate phases at $K'$. Then

$$
|\langle\chi|T|\varphi_\pm\rangle|^2=\frac{t^2}{2}\left|1-ie^{\pm i\alpha}\right|^2=t^2(1\pm\sin\alpha).
$$

With real Hamiltonians $\chi^*$ has the same energy as $\chi$ and contributes $t^2(1\mp\sin\alpha)$, so the sum is $2t^2$ in both valleys. A flux, or spin-orbit coupling combined with magnetization, can separate the two energies. If $\chi$ alone is then in reach, the orbital coupling prefers one valley even when $\mathbf m$ lies in the plane.

## (c) What is the injected valley polarization?

**Solution.** Let $g_\tau=\sum_k\Gamma_{\tau k}$ be the total hole injection rate into valley $\tau$. Part (b) gives

$$
g_\tau=\tfrac12\left[G_{\rm maj}(1+\tau\cos\theta)+G_{\rm min}(1-\tau\cos\theta)\right].
$$

In the sum over valleys the cosine terms cancel, and in the difference the constant terms cancel:

$$
g_++g_-=G_{\rm maj}+G_{\rm min},\qquad
g_+-g_-=(G_{\rm maj}-G_{\rm min})\cos\theta .
$$

Dividing,

$$
\boxed{V\equiv\frac{g_+-g_-}{g_++g_-}=P\cos\theta,\qquad
P=\frac{G_{\rm maj}-G_{\rm min}}{G_{\rm maj}+G_{\rm min}}}
$$

The magnitude is $|P||\cos\theta|$, which is $P\cos\theta$ when $P$ is positive and $\theta$ is at most $90^\circ$. Measuring $\theta$ from the magnetization instead of the majority spin, or exchanging the names of the valleys, reverses the sign of $V$.

The polarization $P$ belongs to the whole contact. It weighs each ferromagnet state by its tunnelling strength into the valley states, so it generally differs from the polarization of the bulk density of states. Because $G_\alpha$ is already summed over the energy window, $P$ is a rate-weighted mean if the spin polarization varies with energy.

For $\mathbf m$ along the normal, $V=P$. For $\mathbf m$ in the plane, both valleys receive holes equally, since each locked spin is an equal mixture of majority and minority spin. The total rate does not depend on $\theta$: at this order, turning the magnetization redistributes holes between valleys without changing the current.

The normal enters through the locking axis. If the spins at $K$ and $K'$ were locked along $\pm\mathbf n$, the spin factor would be $\tau\,\mathbf m\cdot\mathbf n$ and $V=P\,\mathbf m\cdot\mathbf n$. If there were no spin splitting, each valley would offer both spins. Adding $\tfrac12(1+\cos\theta)$ and $\tfrac12(1-\cos\theta)$ for each channel gives $G_{\rm maj}+G_{\rm min}$ in either valley, and $V=0$. A spin-polarized current then produces spin polarization but no valley polarization.

## (d) What does the in-plane part of the magnetization do?

**Solution.** The injection rates are diagonal elements of $T^\dagger AT/\hbar$. Its off-diagonal element between a $K$ state and its time-reversed partner describes injected coherence between the valleys:

$$
C=\frac1\hbar\langle\varphi_+{\uparrow}|T^\dagger AT|\varphi_+^*{\downarrow}\rangle .
$$

Insert $A=\tfrac12(A_{\rm maj}+A_{\rm min})+\tfrac12(A_{\rm maj}-A_{\rm min})\,\mathbf m\cdot\boldsymbol\sigma$. The first term vanishes between opposite spins. With azimuth $\phi$, the second has the spin factor $\langle{\uparrow}|\mathbf m\cdot\boldsymbol\sigma|{\downarrow}\rangle=m_x-im_y=\sin\theta\,e^{-i\phi}$, so

$$
C=\frac{\sin\theta\,e^{-i\phi}}{2\hbar}\langle\varphi_+|T^\dagger(A_{\rm maj}-A_{\rm min})T|\varphi_+^*\rangle .
$$

The in-plane component thus enters the coherence, while the normal component enters the populations. If the ferromagnet and barrier share the layer's lattice periodicity, crystal momentum is conserved and $C=0$, because $K$ and $K'$ are inequivalent. A rough interface can make $C$ non-zero. It generally also changes $G_{\rm maj}$ and $G_{\rm min}$, and with them the value of $P$, but the relation $V=P\cos\theta$ of part (c) still holds at this order.

## (e) What polarization remains in the layer?

**Solution.** Let $p_\tau$ be the hole density in valley $\tau$, with $g_\tau$ now taken per unit area. Let $t_r$ be the residence time before recombination or extraction, and $t_v$ the time in which intervalley scattering removes a population difference:

$$
\frac{dp_\tau}{dt}=g_\tau-\frac{p_\tau}{t_r}-\frac{p_\tau-p_{-\tau}}{2t_v}.
$$

Write $g=g_++g_-$, $p=p_++p_-$ and $d=p_+-p_-$. Adding the two equations cancels the scattering terms; subtracting them doubles these terms to $d/t_v$. In the steady state

$$
0=g-\frac p{t_r},\qquad 0=gP\cos\theta-d\left(\frac1{t_r}+\frac1{t_v}\right).
$$

Hence $p=gt_r$ and

$$
V_{\rm st}=\frac dp=\frac{P\cos\theta}{1+t_r/t_v}.
$$

The stored polarization approaches the injected one when holes leave long before they scatter, $t_r\ll t_v$. In the opposite limit it falls as $(t_v/t_r)P\cos\theta$.

## (f) What happens when the lower spin-split band is reached?

**Solution.** Let the Fermi level of the ferromagnet lie $W$ below the upper band top, and let $x$ be the energy of a valence state measured downwards from that top. An empty ferromagnet state is found with probability $1/(1+e^{(x-W)/k_BT})$. For a constant density of states and constant tunnelling strengths, the upper band's rate is proportional to

$$
L(W)=\int_0^\infty\frac{dx}{1+e^{(x-W)/k_BT}}
=\left[-k_BT\ln\left(1+e^{(W-x)/k_BT}\right)\right]_0^\infty
=k_BT\ln\left(1+e^{W/k_BT}\right).
$$

The lower band starts at $x=\Delta_s$, the spin splitting. With equal mass and tunnelling strengths its factor is $L(W-\Delta_s)$. Its spin in each valley is opposite, so its contribution carries $-P\cos\theta$. With $r=L(W-\Delta_s)/L(W)$,

$$
g_\tau\propto\tfrac12(1+\tau P\cos\theta)+\tfrac r2(1-\tau P\cos\theta),
\qquad V=\frac{1-r}{1+r}\,P\cos\theta .
$$

Well below the threshold $W=\Delta_s$, $r$ is exponentially small. Well above it, $r\approx(W-\Delta_s)/W$, which tends to one for large $W$, and the valley polarization disappears.

## (g) Estimate the polarization for a Permalloy / hBN / WSe$_2$ contact at 77 K.

Use these rough values: $P=0.40$, $\Delta_s=0.45$ eV, $W=0.10$ eV, $t_r=50$ ps, $t_v=500$ ps and current density $J=1$ A/cm$^2$. The film is magnetized in its plane and saturates along the normal at $B_s=1$ T. Neglect its crystal and surface anisotropy. How large are the neglected effects at half the saturation field?

**Solution.** An applied field of magnitude $B$ along $-z$ pulls the magnetization towards $-z$, and hence $\mathbf m$ towards $+z$. For magnetization $M$, the field and demagnetizing energies per volume are

$$
u=-MB\cos\theta+\tfrac12MB_s\cos^2\theta,\qquad B_s=\mu_0M.
$$

Setting $du/d\theta=M\sin\theta\,(B-B_s\cos\theta)$ to zero gives $\cos\theta=B/B_s$ for $B<B_s$. The second derivative there is $MB_s\sin^2\theta>0$, so this is a minimum. Below saturation the polarization is therefore linear in the field.

At $B=0.50$ T, $\theta=60^\circ$ and

$$
V=0.40\times0.50=0.20,\qquad V_{\rm st}=\frac{0.20}{1+50/500}=0.18 .
$$

| $B$ (T) | $\theta$ | injected $V$ | stored $V_{\rm st}$ |
|---|---|---|---|
| 0 | 90° | 0 | 0 |
| 0.25 | 75.5° | 0.10 | 0.09 |
| 0.50 | 60° | 0.20 | 0.18 |
| 0.75 | 41.4° | 0.30 | 0.27 |
| 1.00 | 0° | 0.40 | 0.36 |

**Lower band.** At 77 K, $k_BT=6.64$ meV. For $W=0.10$ eV, $r$ is about $10^{-24}$ and can be dropped. Raising $W$ to 0.60 eV, with the other values fixed, gives $r\approx0.15/0.60=0.25$. In the two-band model of part (f) the injected polarization then falls from 0.20 to $0.20\times0.75/1.25=0.12$. At such depths valence states near the zone centre may also be reached, which this model leaves out. The tunnelling strength is also not constant over so wide a window, because deeper holes see a lower barrier and the lower band is weighted more. A rough WKB estimate with a hole barrier of 1.0 to 1.5 eV, a thickness of 0.7 to 1 nm and a mass of $0.5\,m_e$ gives $r\approx0.45$ to $0.55$ and $V\approx0.06$ to $0.08$.

**Valley Zeeman splitting.** The same field shifts the two band tops oppositely. With a rough hole moment of $6\mu_B$, the splitting is $\delta=2\times6\mu_BB=0.347$ meV. The windows become $W\pm\delta/2$, which changes the injected polarization by about

$$
\frac{\delta}{2W}(1-V^2)=\frac{0.347}{200}\times0.96=0.0017 .
$$

Intervalley scattering now relaxes the holes towards the thermal polarization $\tanh(\delta/2k_BT)=0.026$ instead of zero. This adds a source $p\tanh(\delta/2k_BT)/t_v$ to the equation for $d$ in part (e). The total stored shift is

$$
\frac{0.0017+0.1\times0.026}{1.1}=0.0039,
$$

or about 2% of $V_{\rm st}$. Its sign depends on which valley the field favours. Reversing the field reverses both this term and the tunnelling term, so field reversal does not separate them. Above $B_s$ the tilt is saturated while the Zeeman splitting continues to grow.

**Imperfect locking.** Spin-orbit coupling can mix in an orbital of opposite spin. For a rough coupling $c=0.20$ eV to an orbital $b=2.5$ eV away, the two-level problem gives the opposite-spin weight

$$
w=\frac12\left(1-\frac{b}{\sqrt{b^2+4c^2}}\right)=0.0063 .
$$

If both components tunnel equally well and do not interfere, $V$ is multiplied by $1-2w$ and becomes 0.1975, a reduction of about 1%. Interference can matter much more, because it is of first order in the mixing amplitude $\sqrt w$. If both components reach the same ferromagnet orbital with equal strength, the in-plane part of $\mathbf m$ changes $V$ by up to $2\sqrt{w(1-w)}\,P\sin\theta=0.055$, with a sign set by their relative phase. This term is largest at $B=0$, where it reaches 0.063 although the table gives zero, and it grows if the admixed orbital tunnels more strongly than the main one. The 1% estimate therefore applies when this phase averages out over the contact, as it does when three ferromagnet orbitals related by threefold rotation contribute equally with phases $120^\circ$ apart.

**Occupation and tunnel coupling.** The hole density is $p=Jt_r/e=3.1\times10^8$ cm$^{-2}$. For a rough mass of $0.40\,m_e$, each valley has a density of states $D=m/(2\pi\hbar^2)=8.35\times10^{13}$ eV$^{-1}$cm$^{-2}$. The fuller valley holds $p(1+V_{\rm st})/2$. Dividing by $Dk_BT$ gives a band-edge occupation of $3.3\times10^{-4}$ for thermalized holes, so blocking and backflow are small. The hole density is also below common defect densities in such layers, so in a real sample many holes may be trapped, which this model leaves out. The mean tunnelling rate $\gamma$ per state follows from $J=2eDW\gamma$, which gives $\hbar\gamma=2.5\times10^{-10}$ eV. This is far below $k_BT$, consistent with weak tunnelling.

**Comparison with real contacts.** The spin splitting, saturation field and temperature lie in the usual range for these materials. The window $W$ must be held by a voltage across the barrier. For a rough zero-bias offset of 0.2 to 0.5 eV and 1 nm of hBN, the field is 0.3 to 0.6 V/nm at $W=0.10$ eV and 0.8 to 1.1 V/nm at $W=0.60$ eV, the latter close to the breakdown field of hBN, roughly 1.2 V/nm. Such fields need a sheet charge of order $10^{13}$ cm$^{-2}$, far above the hole density found here, so the counter-charge must sit on a further electrode or gate that the model does not describe. The value of $P$ depends on the interface, and the two times can differ by orders of magnitude between samples. The stored polarization relies on intervalley scattering being slow compared with the residence time. If $t_v$ were 50 ps, equal to $t_r$, the stored polarization at 0.50 T would fall from 0.18 to 0.10. Holes injected up to 0.10 eV from the band edge may also change valley while they cool, a loss that the single time $t_v$ does not resolve. Spin-orbit coupling in the ferromagnet, the orbital flux of the applied field and spin-flip tunnelling through defects break the assumptions of part (b); their size depends on the contact and is not estimated here. The numbers above are therefore model estimates for a clean, weakly coupled contact, not predictions for a particular device.

Numbers in the example were calculated in double precision.
